# Dielectrophoretic force on a lossy sphere and its crossover frequency

**Student:** A neutral sphere sits in an alternating field. Half a period later every field vector has reversed. Why doesn't the force reverse too and average to zero?

**Lecturer:** Because the charge separated in the sphere is driven by the same field. The force is a product of two quantities that both reverse, so its mean can survive. To find that mean we need premises.

1. The sphere has radius $a$, is solid, uniform, isotropic and linear, and is held at rest. It has no net charge, no permanent polarisation and no surface conduction.
2. The liquid around it is uniform, isotropic, linear, incompressible and at rest. The electrodes are so far away that the sphere does not change the applied field. Gravity is left out.
3. Sphere and liquid have relative permittivities $\varepsilon_p,\varepsilon_m>0$ and conductivities $\sigma_p,\sigma_m\ge 0$, all real and independent of frequency, with at least one conductivity positive.
4. The electric field is quasi-static, $\nabla\times\mathbf E=0$, and transients have decayed.
5. With $\mathbf r$ measured from the centre of the sphere, the applied field is
$$\mathbf E^0(\mathbf r,t)=(\hat{\mathbf E}+\hat G\,\mathbf r)\cos\omega t,\qquad \omega>0,$$
where the vector $\hat{\mathbf E}$ and the matrix $\hat G_{ij}=\partial_j\hat E_i$ are real and constant.

The applied field has no curl and no divergence in the liquid, so $\hat G$ is symmetric and has zero trace.

## The complex permittivity

**Student:** Both materials conduct and polarise. Do I need two separate problems, one for currents and one for displacement?

**Lecturer:** One is enough. Write each oscillating quantity as $X(t)=\mathrm{Re}[\tilde X e^{i\omega t}]$. Charge conservation says that conduction current plus displacement current has no divergence:
$$\nabla\cdot\big[(\sigma+i\omega\varepsilon_0\varepsilon)\tilde{\mathbf E}\big]=0 .$$
Dividing by $i\omega$ gives
$$\nabla\cdot(e\,\tilde{\mathbf E})=0,\qquad e=\varepsilon_0\varepsilon-\frac{i\sigma}{\omega}.$$
Inside each material $e$ is a nonzero constant, so $\nabla\cdot\tilde{\mathbf E}=0$. Neither material holds free charge in its interior, and the potential obeys Laplace's equation there.

**Student:** But free charge can collect on the surface of the sphere. Then the normal component of $\varepsilon_0\varepsilon\mathbf E$ jumps, and I don't know by how much.

**Lecturer:** The currents tell you. Let $\tilde\Sigma$ be the amplitude of the free surface charge density, and let $n$ mark the outward normal component. Gauss's law and the charging of the surface read
$$\tilde\Sigma=\varepsilon_0\varepsilon_m\tilde E_{n,m}-\varepsilon_0\varepsilon_p\tilde E_{n,p},\qquad i\omega\tilde\Sigma=\sigma_p\tilde E_{n,p}-\sigma_m\tilde E_{n,m}.$$
Insert the first into the second, collect the terms of each material and divide by $i\omega$:
$$e_p\tilde E_{n,p}=e_m\tilde E_{n,m}.$$
The unknown charge has dropped out. The second boundary condition, continuity of the tangential field, follows from $\nabla\times\mathbf E=0$.

**Student:** If I choose $e^{-i\omega t}$ instead, the imaginary part of $e$ changes sign. Does the force change?

**Lecturer:** That choice replaces each amplitude ratio by its complex conjugate. The mean force will contain the real part of such a ratio, which conjugation leaves alone. We stay with $e^{+i\omega t}$.

## The induced dipole

**Lecturer:** Take first the uniform part of the applied field, with amplitude $\hat E$ along the polar axis. Try
$$\tilde\phi_{\rm in}=-A\,r\cos\theta,\qquad \tilde\phi_{\rm out}=-\hat E\,r\cos\theta+\frac{b\,a^3\cos\theta}{r^2}.$$
Both satisfy Laplace's equation. The first is finite at the centre, and the second tends to the applied potential far away. Continuity of the potential at $r=a$, which makes the tangential field continuous, gives
$$A=\hat E-b .$$
The radial fields at $r=a$ are $A\cos\theta$ inside and $(\hat E+2b)\cos\theta$ outside, so the normal condition gives
$$e_pA=e_m(\hat E+2b).$$
Eliminating $A$,
$$e_p\hat E-e_m\hat E=(e_p+2e_m)\,b .$$
Hence
$$b=K\hat E,\qquad K=\frac{e_p-e_m}{e_p+2e_m}.$$

**Student:** You found one solution. Why is it the one that occurs?

**Lecturer:** Suppose there were two. Their difference $\tilde\phi_d$ would have no applied field and would vanish at infinity. Multiply $\nabla\cdot(e\nabla\tilde\phi_d)=0$ by $\tilde\phi_d^*$ and integrate over all space by parts. The result is $\int e\,|\nabla\tilde\phi_d|^2\,dV=0$. Its real part has the positive weight $\varepsilon_0\varepsilon$, so $\nabla\tilde\phi_d=0$ everywhere, and the two solutions have the same field.

In vector form, the response outside the sphere is the potential $\mathbf P\cdot\mathbf r/r^3$ with
$$\mathbf P(t)=a^3\,\hat{\mathbf E}\;\mathrm{Re}\big[Ke^{i\omega t}\big].$$

**Student:** And the part of the applied field that grows linearly with $\mathbf r$?

**Lecturer:** Its potential is $r^2$ times a spherical harmonic of degree 2. The boundary conditions on a sphere do not mix degrees, so the response outside has degree 2 as well. Its potential falls as $r^{-3}$ and its field as $r^{-4}$. We won't need its coefficient.

## From stress to force

**Student:** Now I'd write $(\mathbf p\cdot\nabla)\mathbf E$ for the force on a dipole and stop. What is missing?

**Lecturer:** That formula is for a dipole in vacuum. Here the liquid is polarised too and presses on the sphere, so we integrate the total stress over a closed surface in the liquid. With $\mathbf E$ the instantaneous total field, the stress is
$$T_{ij}=\varepsilon_0\varepsilon_m\left(E_iE_j-\tfrac12\delta_{ij}E^2\right)-\Pi\,\delta_{ij},$$
where $\Pi$ combines the pressure with the electrostrictive term. The divergence of the first part is the free charge density times the field, minus a term proportional to $\nabla\varepsilon_m$. Both vanish in our liquid. Since the liquid is at rest, the total stress has no divergence, so $\nabla\Pi=0$. A uniform $\Pi$ exerts no net force on a closed surface.

**Student:** The liquid conducts. Shouldn't the prefactor be the complex $e_m$?

**Lecturer:** The stress is quadratic in the real, instantaneous field, and its coefficient is the real permittivity $\varepsilon_0\varepsilon_m$. The conductivities act through the field itself, and so through $K$.

Choose a sphere of radius $R>a$ around the particle. The field on it has four parts, which scale as follows:

- uniform applied part: $R^0$
- linear applied part: $R^1$
- dipole response: $R^{-3}$
- degree-2 response: $R^{-4}$

The stress contains products of two parts, and the surface area adds a factor $R^2$. Because the first part of the stress has no divergence in the liquid, the integral cannot depend on $R$. The coefficient of every nonzero power of $R$ must therefore vanish. The power zero needs a product that scales as $R^{-2}$, and one pair supplies it: the linear part with the dipole response.

**Student:** So you've dropped the other terms because they are small?

**Lecturer:** No, because their integrals cancel. For an applied field that varies linearly, no smallness of the sphere was used.

Let $\mathbf n$ be the outward unit normal and $G=\hat G\cos\omega t$. The two fields that matter are
$$\mathbf L=R\,G\mathbf n,\qquad \mathbf D=\frac{3(\mathbf P\cdot\mathbf n)\mathbf n-\mathbf P}{R^3}.$$
Their cross term in the traction is
$$\mathbf t=\varepsilon_0\varepsilon_m\big[\mathbf L(\mathbf D\cdot\mathbf n)+\mathbf D(\mathbf L\cdot\mathbf n)-\mathbf n(\mathbf L\cdot\mathbf D)\big].$$
The scalar products are
$$\mathbf D\cdot\mathbf n=\frac{2\,\mathbf P\cdot\mathbf n}{R^3},\qquad \mathbf L\cdot\mathbf n=R\,\mathbf n\cdot G\mathbf n,$$
$$\mathbf L\cdot\mathbf D=\frac{3(\mathbf P\cdot\mathbf n)(\mathbf n\cdot G\mathbf n)-\mathbf P\cdot G\mathbf n}{R^2}.$$
On insertion, the two terms with four factors of $\mathbf n$ cancel:
$$R^2\,\mathbf t=\varepsilon_0\varepsilon_m\big[2(\mathbf P\cdot\mathbf n)G\mathbf n-\mathbf P(\mathbf n\cdot G\mathbf n)+\mathbf n(\mathbf P\cdot G\mathbf n)\big].$$
Now integrate over solid angle with $\int n_in_j\,d\Omega=\tfrac{4\pi}{3}\delta_{ij}$. The first term gives $\tfrac{8\pi}{3}G\mathbf P$. The second is proportional to the trace of $G$ and vanishes. The third gives $\tfrac{4\pi}{3}G\mathbf P$, because $G$ is symmetric. The sum is
$$\mathbf F(t)=4\pi\varepsilon_0\varepsilon_m\,G\mathbf P .$$

**Student:** That is $(\mathbf p\cdot\nabla)\mathbf E^0$ with $\mathbf p=4\pi\varepsilon_0\varepsilon_m\mathbf P$. My shortcut was right after all?

**Lecturer:** In form, yes, once $\mathbf p$ is this effective moment. The stress integral is what fixes the factor $\varepsilon_m$ in it.

## The mean over a period

**Lecturer:** Split $K=K'+iK''$. Then $\mathrm{Re}[Ke^{i\omega t}]=K'\cos\omega t-K''\sin\omega t$, and
$$\mathbf F(t)=4\pi\varepsilon_0\varepsilon_ma^3\,\hat G\hat{\mathbf E}\,\big(K'\cos^2\omega t-K''\sin\omega t\cos\omega t\big).$$
Over a period, $\cos^2\omega t$ averages to $\tfrac12$ and $\sin\omega t\cos\omega t$ to zero:
$$\langle\mathbf F\rangle=2\pi\varepsilon_0\varepsilon_ma^3K'\,\hat G\hat{\mathbf E}.$$

**Student:** Where did you use that the whole applied field oscillates in one phase?

**Lecturer:** Right there. The dipole is driven by $\hat{\mathbf E}\cos\omega t$, and the gradient is $\hat G\cos\omega t$ with the same cosine. That is why $K''$ meets $\sin\omega t\cos\omega t$ and drops out.

One rewriting remains. Let $\hat{\mathbf E}^0(\mathbf r)=\hat{\mathbf E}+\hat G\mathbf r$ be the local amplitude. By the symmetry of $\hat G$, the gradient of its square at the centre is $2\hat G\hat{\mathbf E}$. The mean square field is $E_{\rm rms}^2=\tfrac12|\hat{\mathbf E}^0|^2$, so its gradient there is $\hat G\hat{\mathbf E}$. Therefore
$$\boxed{\;\langle\mathbf F\rangle=2\pi\varepsilon_0\varepsilon_ma^3\,\mathrm{Re}K\;\nabla E_{\rm rms}^2\;}$$
with $E_{\rm rms}$ that of the applied field and the gradient taken at the centre of the sphere.

**Student:** If I reverse the voltage on the electrodes, does the sphere go the other way?

**Lecturer:** No. $E_{\rm rms}^2$ is unchanged by reversal. For $\mathrm{Re}K>0$ the force points towards larger $E_{\rm rms}^2$, and for $\mathrm{Re}K<0$ towards smaller.

## How the factor depends on frequency

**Lecturer:** Multiply numerator and denominator of $K$ by the conjugate of $e_p+2e_m$ and take the real part:
$$\mathrm{Re}K=\frac{\varepsilon_0^2(\varepsilon_p-\varepsilon_m)(\varepsilon_p+2\varepsilon_m)+(\sigma_p-\sigma_m)(\sigma_p+2\sigma_m)/\omega^2}{\varepsilon_0^2(\varepsilon_p+2\varepsilon_m)^2+(\sigma_p+2\sigma_m)^2/\omega^2}.$$
Define
$$K_\infty=\frac{\varepsilon_p-\varepsilon_m}{\varepsilon_p+2\varepsilon_m},\qquad K_0=\frac{\sigma_p-\sigma_m}{\sigma_p+2\sigma_m},\qquad \tau=\frac{\varepsilon_0(\varepsilon_p+2\varepsilon_m)}{\sigma_p+2\sigma_m}.$$
Dividing numerator and denominator by $(\sigma_p+2\sigma_m)^2/\omega^2$ gives
$$\mathrm{Re}K=\frac{K_0+\omega^2\tau^2K_\infty}{1+\omega^2\tau^2}=(1-w)K_0+wK_\infty,\qquad w=\frac{\omega^2\tau^2}{1+\omega^2\tau^2}.$$
The weight $w$ rises steadily from 0 to 1 as $\omega$ grows from zero without limit. Conductivities set the low-frequency end, and permittivities set the high-frequency end.

**Student:** Could a very large permittivity make the factor as large as I like?

**Lecturer:** No. For the permittivities,
$$K_\infty+\frac12=\frac{3\varepsilon_p}{2(\varepsilon_p+2\varepsilon_m)}\ge0,\qquad 1-K_\infty=\frac{3\varepsilon_m}{\varepsilon_p+2\varepsilon_m}\ge0 .$$
The same algebra with $\sigma$ in place of $\varepsilon$ holds for $K_0$. Both ends lie between $-\tfrac12$ and 1, and a weighted mean lies between its ends:
$$-\tfrac12\le\mathrm{Re}K\le1 .$$

## The crossover

**Student:** So when does the force change sign?

**Lecturer:** When $K_0$ and $K_\infty$ have opposite signs. As $w$ rises steadily, $\mathrm{Re}K$ then passes through zero once, at $\omega_c^2\tau^2=-K_0/K_\infty$. Inserting the definitions,
$$\boxed{\;\omega_c^2=\frac{(\sigma_m-\sigma_p)(\sigma_p+2\sigma_m)}{\varepsilon_0^2(\varepsilon_p-\varepsilon_m)(\varepsilon_p+2\varepsilon_m)}\;}$$
provided the right-hand side is positive. The second bracket in the numerator and the last in the denominator are positive, so the condition is that $\sigma_m-\sigma_p$ and $\varepsilon_p-\varepsilon_m$ have the same sign.

**Student:** And if it comes out negative, may I take the magnitude?

**Lecturer:** No. A negative value means that $K_0$ and $K_\infty$ share a sign, and every weighted mean of them has that sign too. A sphere with both the larger permittivity and the larger conductivity is drawn towards strong field at every frequency.

**Student:** At $\omega_c$ the force is zero. Has the sphere stopped polarising?

**Lecturer:** Look at the imaginary part, which follows from the same multiplication:
$$\mathrm{Im}K=\frac{(K_\infty-K_0)\,\omega\tau}{1+\omega^2\tau^2}.$$
At the crossover $K_0$ and $K_\infty$ have opposite signs, so this is not zero. The dipole is there, but a quarter period out of step with the field. The force still oscillates within each period, and its mean vanishes.

## A model particle in a conducting liquid

**Student:** Let me try a particle of high permittivity in a conducting liquid. Which way does it go?

**Lecturer:** Take a model particle of radius 500 nm in a model liquid, both meeting our premises. The assumed relative permittivities are 1000 for the particle and 2.5 for the liquid. The assumed conductivities are 10⁻⁸ S/m for the particle and 10⁻⁶ S/m for the liquid. The results below belong to this model.

**Student:** You gave the liquid the larger conductivity. Is that to get a crossover?

**Lecturer:** Yes. The particle has the larger permittivity, so by our condition the liquid must have the larger conductivity. The end values are
$K_0=$ −0.493 and $K_\infty=$ 0.993, with opposite signs as required. The relaxation time is $\tau=$ 0.00443 s, and the crossover formula gives $\omega_c=$ 159 rad/s, or
$$f_c=\frac{\omega_c}{2\pi},$$
which is 25.3 Hz.

For the force, let the applied field at the centre point along $z$ with $E_{\rm rms}=$ 10⁶ V/m, and let it grow along $z$ at the rate $dE_{\rm rms}/dz=$ 10¹⁰ V/m². Then $\nabla E_{\rm rms}^2$ points along $+z$ and has the size
$$2E_{\rm rms}\frac{dE_{\rm rms}}{dz},$$
which is 2.00 × 10¹⁶ V²/m³. Choose one frequency on each side of the crossover:

| Frequency (Hz) | $\mathrm{Re}K$ | Mean force along $z$ (N) |
|---|---|---|
| 5 | −0.464 | −1.61 × 10⁻¹³ |
| 1000 | 0.991 | 3.44 × 10⁻¹³ |

**Student:** So at the lower frequency the particle is pushed towards weak field, and at the higher one it is pulled towards strong field, with the same electrodes and the same voltage.

**Lecturer:** Yes. At the lower frequency the conductivities carry most of the weight, and the liquid has the larger one. At the higher frequency the permittivities carry most of it, and the particle has the larger one.